# Surface Composition of a Binary Solid under Steady Sputtering: a numerical check

```python
# Result under test: in steady sputtering of a thick binary solid,
#   c_A/c_B = (b_A/b_B) * (Y_B/Y_A)
# b_i: bulk atomic fraction; c_i: fraction in the ejecting surface layer;
# Y_i: component yield = ejected i atoms per ion divided by c_i.
# Fluence is in ions/nm2, atom density in atoms/nm3.
# The example uses round parameters in the rough regime of GaAs under
# 500 eV argon ions, with A = Ga and B = As.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import e, k, Stefan_Boltzmann

bulk_A, bulk_B = 0.5, 0.5
yield_A, yield_B = 1.0, 1.5
density = 44.0
mixed_depth = 2.0
current_uA_cm2 = 10.0
ion_energy_eV = 500.0
ion_flux = current_uA_cm2 * 1e-6 / e / 1e14
layer_atoms = density ** (2.0 / 3.0)
layer_spacing = density ** (-1.0 / 3.0)


def surface_fraction(b_A, y_A, y_B):
    ratio = b_A / (1.0 - b_A) * y_B / y_A
    return ratio / (1.0 + ratio)


def random_removal(b_A, y_A, y_B, seed):
    """Remove exposed atoms at random; each removal exposes a bulk atom."""
    rng = np.random.default_rng(seed)
    sites, burn, samples, dose_per_site = 20000, 200, 600, 0.1
    is_A = rng.random(sites) < b_A
    exposed_A = removed_count = 0.0
    for step in range(burn + samples):
        if step >= burn:
            exposed_A += is_A.mean()
        chance = dose_per_site * np.where(is_A, y_A, y_B)
        removed = rng.random(sites) < chance
        if step >= burn:
            removed_count += removed.mean()
        is_A[removed] = rng.random(removed.sum()) < b_A
    return exposed_A / samples, removed_count / samples / dose_per_site


def integrate_counts(yield_function, retained, final_fluence, times=None):
    """Integrate A, B, projectile counts and cumulative A, B losses."""
    atoms = density * mixed_depth
    supply = np.array([bulk_A, bulk_B, 0.0])
    retained = np.array(retained)

    def rates(fluence, state):
        fractions = state[:3] / state[:3].sum()
        lost = yield_function(fractions) * fractions
        refill = (lost.sum() - retained.sum()) * supply
        return np.concatenate((retained - lost + refill, lost[:2]))

    start = [atoms * bulk_A, atoms * bulk_B, 0.0, 0.0, 0.0]
    result = solve_ivp(rates, (0.0, final_fluence), start, t_eval=times,
                       method="LSODA", rtol=1e-9, atol=1e-10)
    assert result.success
    return result.y


def layer_profile(second_layer_share, segregation):
    """Steady A fractions with mixing and exchange between atomic layers."""
    layers = 16
    mixing = np.zeros(layers - 1)
    mixing[:round(mixed_depth / layer_spacing)] = 5.0
    share = np.zeros(layers)
    share[:2] = [1.0 - second_layer_share, second_layer_share]

    def rates(fluence, c):
        lost_A = share * yield_A * c
        lost_B = share * yield_B * (1.0 - c)
        upward = np.cumsum(lost_A + lost_B)
        change = upward * np.append(c[1:], bulk_A) - lost_A
        change[1:] -= upward[:-1] * c[1:]
        exchange = mixing * (c[1:] - c[:-1])
        exchange[0] = mixing[0] * (segregation * c[1] * (1.0 - c[0])
                                   - c[0] * (1.0 - c[1]))
        change[:-1] += exchange
        change[1:] -= exchange
        return change / layer_atoms

    result = solve_ivp(rates, (0.0, 3000.0), np.full(layers, bulk_A),
                       method="LSODA", rtol=1e-8, atol=1e-10)
    assert result.success
    return result.y[:, -1]


# Random site removal, including a case with unequal bulk fractions.
random_results = []
for b_A, y_A, y_B, seed in [(bulk_A, yield_A, yield_B, 11),
                            (0.3, 0.8, 2.0, 12)]:
    found_c, found_yield = random_removal(b_A, y_A, y_B, seed)
    expected_c = surface_fraction(b_A, y_A, y_B)
    expected_yield = 1.0 / (b_A / y_A + (1.0 - b_A) / y_B)
    # Allow several standard errors of the finite random sample.
    assert abs(found_c - expected_c) < 0.003
    assert abs(found_yield - expected_yield) < 0.006
    random_results.append((found_c, expected_c, found_yield, expected_yield))

c_A = surface_fraction(bulk_A, yield_A, yield_B)
c_B = 1.0 - c_A
total_yield = 1.0 / (bulk_A / yield_A + bulk_B / yield_B)
speed = ion_flux * total_yield / density

# Transient from integrated atom counts against the exponential solution.
fluence_scale = density * mixed_depth / (bulk_A * yield_B + bulk_B * yield_A)
settle_fluence = fluence_scale * np.log(abs(c_A - bulk_A) / 0.001)
sample_fluences = np.array([0.0, fluence_scale, settle_fluence, 2000.0])


def constant_yields(fractions):
    return np.array([yield_A, yield_B, 3.0])


history = integrate_counts(constant_yields, [0, 0, 0], 2000.0,
                           sample_fluences)
numeric_c = history[0] / history[:3].sum(axis=0)
formula_c = c_A + (bulk_A - c_A) * np.exp(-sample_fluences / fluence_scale)
assert np.allclose(numeric_c, formula_c, atol=2e-6)
excess_B = history[4, -1] - bulk_B * history[3:5, -1].sum()
expected_excess = density * mixed_depth * (c_A - bulk_A)
assert abs(excess_B - expected_excess) < 1e-4
settle_depth = history[3:5, 2].sum() / density

# Segregation and ejection from the second layer.
plain = layer_profile(0.0, 1.0)
segregated = layer_profile(0.0, 3.0)
assert abs(plain[0] - c_A) < 1e-5
assert abs(segregated[0] - c_A) < 1e-5
assert abs(segregated[1] - plain[1]) > 0.05
second_share = 0.15
deep_ejection = layer_profile(second_share, 3.0)
weighted_c = ((1.0 - second_share) * deep_ejection[0]
              + second_share * deep_ejection[1])
assert abs(weighted_c - c_A) < 1e-5
assert abs(deep_ejection[0] - c_A) > 0.01

# Inert retention changes the fractions but preserves their ratio.
inert = integrate_counts(constant_yields, [0, 0, 0.5], 2000.0)[:3, -1]
inert_fraction = inert[2] / inert.sum()
assert inert_fraction > 0.1
assert abs(inert[0] / inert[1] - c_A / c_B) < 1e-5

# Retained B supplied by the beam changes the balance.
beam_B = 0.05
supplied = integrate_counts(constant_yields, [0, beam_B, 0], 2000.0)[:3, -1]
supplied_c = supplied[0] / supplied.sum()
supplied_formula = (bulk_A * (yield_B - beam_B)
                    / (bulk_A * yield_B + bulk_B * yield_A))
assert abs(supplied_c - supplied_formula) < 1e-6


# Assumed yield change: ten percent for a composition shift of 0.1.
def varying_yields(fractions):
    changed_B = yield_B * (1.0 + fractions[0] - bulk_A)
    return np.array([yield_A, changed_B, 3.0])


varied = integrate_counts(varying_yields, [0, 0, 0], 2000.0)[:3, -1]
varied_fractions = varied / varied.sum()
steady_yields = varying_yields(varied_fractions)
varied_c = varied_fractions[0]
assert abs(varied_c - surface_fraction(bulk_A, *steady_yields[:2])) < 1e-6
assert abs(varied_c - c_A) > 0.01

# Beam heating for radiation from one face; thermal loss of exposed B.
room_temperature, hot_temperature = 300.0, 500.0
emissivity = 0.5
power_mW_cm2 = current_uA_cm2 * ion_energy_eV * 1e-3
power_W_m2 = power_mW_cm2 * 10.0
heated_temperature = (room_temperature ** 4 + power_W_m2
                      / (emissivity * Stefan_Boltzmann)) ** 0.25
attempt_rate, barrier_eV = 1e13, 1.5


def thermal_yield(temperature):
    rate = attempt_rate * np.exp(-barrier_eV * e / (k * temperature))
    return layer_atoms * rate / ion_flux


heated_extra = thermal_yield(heated_temperature)
hot_extra = thermal_yield(hot_temperature)


def hot_yields(fractions):
    return np.array([yield_A, yield_B + hot_extra, 3.0])


hot = integrate_counts(hot_yields, [0, 0, 0], 2000.0)[:3, -1]
hot_c = hot[0] / hot.sum()
assert abs(hot_c - surface_fraction(bulk_A, yield_A,
                                    yield_B + hot_extra)) < 1e-6
assert heated_extra < 1e-3 * yield_B

print(f"Bulk fractions Ga, As: {bulk_A:.3f}, {bulk_B:.3f}")
print(f"Component yields Ga, As: {yield_A:.2f}, {yield_B:.2f} atoms/ion")
print(f"Atom density: {density:.1f} atoms/nm3")
print(f"Mixed depth: {mixed_depth:.2f} nm")
print(f"Ion energy: {ion_energy_eV:.0f} eV")
print(f"Current density: {current_uA_cm2:.1f} uA/cm2")
print(f"Ion flux: {ion_flux:.4f} ions/(nm2 s)")
print(f"Steady surface fractions Ga, As: {c_A:.4f}, {c_B:.4f}")
print(f"Steady surface ratio Ga/As: {c_A / c_B:.4f}")
print(f"Initial partial yields Ga, As: {bulk_A * yield_A:.3f}, "
      f"{bulk_B * yield_B:.3f} atoms/ion")
print(f"Steady partial yields Ga, As: {c_A * yield_A:.3f}, "
      f"{c_B * yield_B:.3f} atoms/ion")
print(f"Steady total yield: {total_yield:.4f} atoms/ion")
print(f"Erosion speed: {speed:.5f} nm/s = {speed * 60:.3f} nm/min")
print(f"Transient fluence scale: {fluence_scale:.2f} ions/nm2 = "
      f"{fluence_scale * 1e14:.3e} ions/cm2")
print(f"Transient time scale: {fluence_scale / ion_flux:.1f} s")
print(f"Ga fraction after one fluence scale: {numeric_c[1]:.4f}")
print(f"Fluence to within 0.001 of steady fraction: "
      f"{settle_fluence:.1f} ions/nm2")
print(f"Time to that point: {settle_fluence / ion_flux:.1f} s")
print(f"Depth eroded by that point: {settle_depth:.2f} nm")
print(f"Excess As emitted in transient: {excess_B:.3f} atoms/nm2")
for number, values in enumerate(random_results, 1):
    print(f"Random case {number}, A fraction found/formula: "
          f"{values[0]:.4f}/{values[1]:.4f}")
    print(f"Random case {number}, total yield found/formula: "
          f"{values[2]:.4f}/{values[3]:.4f} atoms/ion")
print("Random case 2 inputs: b_A 0.3; Y_A, Y_B 0.8, 2.0 atoms/ion")
print(f"No segregation, Ga in layers 1, 2: {plain[0]:.4f}, {plain[1]:.4f}")
print(f"Segregation factor 3, Ga in layers 1, 2: "
      f"{segregated[0]:.4f}, {segregated[1]:.4f}")
print(f"Assumed second-layer ejection share: {second_share:.2f}")
print(f"With it and segregation, Ga in layers 1, 2: "
      f"{deep_ejection[0]:.4f}, {deep_ejection[1]:.4f}")
print(f"Ejection-weighted Ga fraction: {weighted_c:.4f}")
print(f"Inert retention test, projectile fraction: {inert_fraction:.4f}")
print(f"Inert retention test, Ga/As ratio: {inert[0] / inert[1]:.4f}")
print(f"Retained As from beam: {beam_B:.3f} atoms/ion")
print(f"Ga fraction with As in beam: {supplied_c:.4f}")
print(f"Varying-yield case, steady As yield: {steady_yields[1]:.4f} atoms/ion")
print(f"Varying-yield case, Ga fraction: {varied_c:.4f}")
print(f"Beam power: {power_mW_cm2:.2f} mW/cm2")
print(f"Assumed emissivity: {emissivity:.2f}")
print(f"Radiatively cooled temperature: {heated_temperature:.1f} K "
      f"from {room_temperature:.0f} K")
print(f"Assumed As loss barrier: {barrier_eV:.2f} eV")
print(f"Assumed attempt rate: {attempt_rate:.1e} 1/s")
print(f"Thermal As yield at beam-heated temperature: "
      f"{heated_extra:.2e} atoms/ion")
print(f"Thermal As yield at {hot_temperature:.0f} K: {hot_extra:.4f} atoms/ion")
print(f"Ga fraction at {hot_temperature:.0f} K: {hot_c:.4f}")
print("checks complete")
```

Running it gives:

```
Bulk fractions Ga, As: 0.500, 0.500
Component yields Ga, As: 1.00, 1.50 atoms/ion
Atom density: 44.0 atoms/nm3
Mixed depth: 2.00 nm
Ion energy: 500 eV
Current density: 10.0 uA/cm2
Ion flux: 0.6242 ions/(nm2 s)
Steady surface fractions Ga, As: 0.6000, 0.4000
Steady surface ratio Ga/As: 1.5000
Initial partial yields Ga, As: 0.500, 0.750 atoms/ion
Steady partial yields Ga, As: 0.600, 0.600 atoms/ion
Steady total yield: 1.2000 atoms/ion
Erosion speed: 0.01702 nm/s = 1.021 nm/min
Transient fluence scale: 70.40 ions/nm2 = 7.040e+15 ions/cm2
Transient time scale: 112.8 s
Ga fraction after one fluence scale: 0.5632
Fluence to within 0.001 of steady fraction: 324.2 ions/nm2
Time to that point: 519.4 s
Depth eroded by that point: 8.92 nm
Excess As emitted in transient: 8.800 atoms/nm2
Random case 1, A fraction found/formula: 0.6004/0.6000
Random case 1, total yield found/formula: 1.1992/1.2000 atoms/ion
Random case 2, A fraction found/formula: 0.5175/0.5172
Random case 2, total yield found/formula: 1.3784/1.3793 atoms/ion
Random case 2 inputs: b_A 0.3; Y_A, Y_B 0.8, 2.0 atoms/ion
No segregation, Ga in layers 1, 2: 0.6000, 0.5806
Segregation factor 3, Ga in layers 1, 2: 0.6000, 0.3529
Assumed second-layer ejection share: 0.15
With it and segregation, Ga in layers 1, 2: 0.6375, 0.3873
Ejection-weighted Ga fraction: 0.6000
Inert retention test, projectile fraction: 0.1667
Inert retention test, Ga/As ratio: 1.5000
Retained As from beam: 0.050 atoms/ion
Ga fraction with As in beam: 0.5800
Varying-yield case, steady As yield: 1.6930 atoms/ion
Varying-yield case, Ga fraction: 0.6287
Beam power: 5.00 mW/cm2
Assumed emissivity: 0.50
Radiatively cooled temperature: 315.1 K from 300 K
Assumed As loss barrier: 1.50 eV
Assumed attempt rate: 1.0e+13 1/s
Thermal As yield at beam-heated temperature: 2.05e-10 atoms/ion
Thermal As yield at 500 K: 0.1517 atoms/ion
Ga fraction at 500 K: 0.6229
checks complete
```
